Dear colleague,

Electrons can leak through your capacitor film in two steps: from one electrode into a trap, and from the trap into the other electrode. For traps spread uniformly through the film, the current density of this process has a closed form. I derive it here from its premises, and then show what it implies for a thickness series.

PREMISES AND CONVENTIONS

The film fills 0 < x < d between a left electrode, which supplies electrons, and a right electrode, which receives them. The elementary charge q is positive, and J is the magnitude of the current density.

(a) The barrier is rectangular. Its top lies an energy φ above the trap level, and the tilt caused by the bias is left out. An electron at the trap energy, moving along x with effective mass m, then obeys ψ″ = κ²ψ inside the film, with

κ = √(2mφ)/ħ.

The decaying solution falls as exp(−κ × distance). Thus κ is the decay constant of the amplitude.

(b) A tunnelling rate is proportional to the square of this amplitude. All other factors are collected in a prefactor ν, which is independent of position and equal for both steps.

(c) At the trap energy the states of the left electrode are filled and those of the right electrode are empty.

(d) Each trap holds at most one electron. Traps act independently, and no electron hops from trap to trap.

(e) The traps have a uniform mean density N per volume, and J is the average over their random positions.

THE RATE THROUGH ONE TRAP

Take a trap at depth x. By (a) and (b), an empty trap captures an electron from the left at the rate

a(x) = ν exp(−2κx),

and a filled trap emits its electron to the right at the rate

b(x) = ν exp[−2κ(d − x)].

By (c), the reverse steps do not occur: a filled trap finds no empty state on the left, and an empty trap finds no electron on the right.

Let f be the probability that the trap is filled. Capture requires an empty trap and emission a filled one, so

df/dt = a(1 − f) − b f.

In the steady state df/dt = 0, which gives f = a/(a + b). The number of electrons passed per unit time is

R = b f = ab/(a + b), or 1/R = 1/a + 1/b.

The mean waiting times of the two steps add, as they must for steps in series.

WHY THE EXPONENT IS HALVED

The product of the two rates does not depend on where the trap sits:

ab = ν² exp(−2κd).

The sum a + b does depend on it. Since (√a − √b)² ≥ 0, we have a + b ≥ 2√(ab), and therefore

R = ab/(a + b) ≤ ½√(ab) = ½ν exp(−κd).

Equality requires a = b, which means x = d − x, or x = d/2. The best trap is at mid-film. An electron that crosses the whole film in one step has its amplitude reduced by exp(−κd) and its rate by exp(−2κd). The best trap replaces this factor by its square root.

THE PROFILE ACROSS THE FILM

To sum over all traps we need R at every depth. Measure the distance from mid-film by the dimensionless variable

u = 2κ(x − d/2).

Then 2κx = κd + u and 2κ(d − x) = κd − u, so that

a = ν exp(−κd) exp(−u),
b = ν exp(−κd) exp(u).

Their sum is 2ν exp(−κd) cosh u. Dividing the product ab by this sum gives

R(x) = ½ν exp(−κd) sech u.

This profile is symmetric about mid-film and falls on both sides. At either electrode u = ±κd, and the rate is lower than the central one by the factor sech(κd). A trap near the left electrode fills quickly but empties slowly; a trap near the right electrode does the reverse.

THE SUM OVER TRAPS

A slice of thickness dx contains on average N dx traps per unit area. Each passes the charge q at the rate R(x), so

J = qN ∫₀ᵈ R(x) dx.

With dx = du/(2κ), and with u running from −κd to κd,

J = [qνN/(4κ)] exp(−κd) ∫ sech u du.

The integral is expressed by the Gudermannian function, defined as

gd(z) = ∫₀ᶻ sech u du = arctan(sinh z).

The second form follows by differentiation: the derivative of arctan(sinh z) is cosh z/(1 + sinh² z) = sech z, and both forms vanish at z = 0. Because sech u is even, the integral from −κd to κd equals 2 gd(κd). Hence

J = qνN [gd(κd)/(2κ)] exp(−κd).

This is the result. It holds under premises (a) to (e).

TWO LIMITS

For κd → 0, gd(κd)/(2κ) → d/2 and J → qνNd/2. Both steps then run at the rate ν, each trap passes ν/2 electrons per unit time, and there are Nd traps per unit area.

For κd → ∞, sinh(κd) grows without bound and gd(κd) → π/2. The current density approaches

J ≃ [πqνN/(4κ)] exp(−κd).

The prefactor no longer contains d, because traps far from mid-film add ever less.

HOW MUCH OF THE FILM CARRIES THE CURRENT

Write the result as the central rate times a number of traps per area:

J = q × [½ν exp(−κd)] × N w, with w = gd(κd)/κ.

The film carries the same current as a layer of thickness w in which every trap works at the central rate. Since gd(κd) < π/2, this thickness stays below π/(2κ) however thick the film is.

The profile also has a definite width. R(x) is at least half its maximum where cosh u ≤ 2, that is, within a band of full width

Δx = arcosh(2)/κ

centred on d/2. The band fits into the film if κd ≥ arcosh(2). Its share of the current is the ratio of two integrals of sech u. At u = arcosh(2), sinh u = √3 and gd(u) = arctan √3 = π/3, so

share = (π/3)/gd(κd).

For κd → ∞ this tends to 2/3. Two thirds of the current then pass through a band whose width does not grow with d. In this sense the traps at mid-film dominate.

IF THE PREFACTORS DIFFER

You may want to relax the equality in (b). Let capture have the prefactor ν₁ and emission ν₂, and define s = ½ ln(ν₁/ν₂). The same steps give

R = ½√(ν₁ν₂) exp(−κd) sech(u − s),

J = qN [√(ν₁ν₂)/(4κ)] exp(−κd) [gd(κd − s) + gd(κd + s)].

The maximum moves to u = s, or x = d/2 + s/(2κ), provided this point lies in the film. Faster capture moves the best trap towards the right electrode, where emission is faster too. With s fixed and κd → ∞, the bracket tends to π, so the factor exp(−κd) remains and ν is replaced by √(ν₁ν₂). For ν₁ = ν₂ we have s = 0 and recover the earlier result.

WHAT A THICKNESS SERIES WOULD SHOW

Suppose you compare films that share κ, ν and N and differ in d. Taking the logarithm of J and differentiating, with gd′(z) = sech z, gives

−d(ln J)/dd = κ [1 − sech(κd)/gd(κd)].

For κd → ∞ the slope is κ. A direct current proportional to exp(−2κd) would have the slope 2κ. If you read a two-step slope κ as a direct one, you infer a decay constant κ/2. Since φ is proportional to κ² at fixed mass, the barrier height inferred with the same mass is then φ/4.

A NUMERICAL ILLUSTRATION

Take a model of a ZrO₂ film with d = 5 nm and N = 10¹⁸ cm⁻³. The remaining parameters are assumed: a barrier φ = 1.5 eV above the trap level, an effective mass m of 0.5 free-electron masses, and a prefactor ν = 10¹² s⁻¹. The currents below therefore belong to this model and are not measured properties of ZrO₂.

The decay constant is

κ = √(2mφ)/ħ = 4.44 nm⁻¹,

so κd = 22.2 and gd(κd) = 1.57. The two exponential factors are

one step: exp(−2κd) = 5.39 × 10⁻²⁰,
two steps: exp(−κd) = 2.32 × 10⁻¹⁰.

A trap at mid-film passes ½ν exp(−κd) = 116 electrons per second. The equivalent layer has the thickness w = 0.354 nm and contains Nw = 3.54 × 10¹⁰ traps per cm². Multiplying these two numbers by q gives the current density

J = qνN [gd(κd)/(2κ)] exp(−κd) = 6.58 × 10⁻⁷ A/cm².

The band in which the rate is at least half its maximum is 0.297 nm wide and carries 66.7 % of this current.